# Appendix: Stability criterion for a planar front with a catalytic surfactant

## Model and result

A metal front $y=h(x,t)$ advances in the $+y$ direction into the electrolyte and is uniform along $z$. Its normal velocity is $V$. An adsorbed catalyst covers a fraction $\theta$ of the surface and rides on the front along the local normal. The planar front has a steady coverage $\theta_0>0$ and velocity $v_0=v(\theta_0)>0$. The slope $v'=dv/d\theta$ is taken at $\theta_0$, and $v'>0$ because the adsorbate is a catalyst.

Consider a small ripple with wave number $k>0$:

$$h=v_0t+\eta(t)\cos kx,\qquad \theta=\theta_0+\varphi(t)\cos kx .$$

Two rates complete the model.

- At fixed coverage the ripple obeys $\dot\eta=s\eta$. The rate $s$ may have either sign and may depend on $k$. With variable coverage, to first order, $V=v_0+(s\eta+v'\varphi)\cos kx$.
- Adsorption and loss together change the coverage at a rate $F(\theta)$ per unit area, with $F(\theta_0)=0$ and $r=-F'(\theta_0)$. On a surface of constant area, a small deviation therefore obeys $\dot\varphi=-r\varphi$.

The front is called stable at $k$ if every small disturbance $(\eta,\varphi)$ decays to zero. The result is

$$\boxed{\text{stable}\iff r>s\quad\text{and}\quad v_0\theta_0v'k^2>sr}$$

## First derivation: surface balance and eigenvalues

Let $g=\sqrt{1+h_x^2}$, where subscripts denote partial derivatives. The unit normal into the electrolyte is $(-h_x,1)/g$, so $h_t=gV$, and the catalyst moves horizontally at $-Vh_x/g$. The amount of catalyst per unit of $x$ is $\theta g$, and its horizontal flux is $-\theta Vh_x$. The balance at fixed $x$ is

$$\partial_t(\theta g)=\partial_x(\theta Vh_x)+gF(\theta).$$

The difference $g-1$ is of second order in the ripple, and $h_x$ is of first order. Keeping first-order terms gives

$$\theta_t=v_0\theta_0h_{xx}-r(\theta-\theta_0).$$

In a valley $h_{xx}>0$: the area shrinks, which by itself raises the coverage. Inserting the ripple into this equation and into $h_t=V$, which holds to first order, gives

$$\frac{d}{dt}\begin{pmatrix}\eta\\ \varphi\end{pmatrix}=M\begin{pmatrix}\eta\\ \varphi\end{pmatrix},\qquad M=\begin{pmatrix}s&v'\\-v_0\theta_0k^2&-r\end{pmatrix}.$$

The eigenvalues $\lambda$ satisfy

$$\lambda^2+(r-s)\lambda+\left(v_0\theta_0v'k^2-sr\right)=0,$$

so that

$$\lambda_\pm=\frac{s-r}{2}\pm\sqrt{\left(\frac{s+r}{2}\right)^2-v_0\theta_0v'k^2}.$$

All solutions decay if and only if both eigenvalues have negative real parts. Their sum is $s-r$ and their product is $v_0\theta_0v'k^2-sr$.

- If the eigenvalues are real, both are negative exactly when their sum is negative and their product is positive.
- If they form a complex-conjugate pair, their product is positive and their common real part is $(s-r)/2$. Both real parts are negative exactly when $r>s$.

In both cases the two conditions are those in the box.

## Second derivation: surface elements and a decaying quadratic form

Follow a short element of the front whose points move along their normals. To first order its points have horizontal velocity $-v_0h_x$. The horizontal extent of the element therefore changes at the fractional rate $-v_0h_{xx}$. Its slope alters its length $\ell$ in second order, so

$$\frac{1}{\ell}\frac{d\ell}{dt}=-v_0h_{xx}=v_0k^2\eta\cos kx .$$

The element carries an amount $\theta\ell$ of catalyst, which changes through exchange at the rate $\ell F(\theta)$. Hence

$$\frac{d\theta}{dt}=F(\theta)-\frac{\theta}{\ell}\frac{d\ell}{dt}.$$

The time derivative along the element differs from the one at fixed $x$ by a product of two first-order quantities. To first order,

$$\dot\varphi=-r\varphi-v_0\theta_0k^2\eta .$$

Let $p=\dot\eta=s\eta+v'\varphi$. Differentiating $p$ and replacing $v'\varphi$ by $p-s\eta$ gives

$$\dot p=sp-r(p-s\eta)-v_0\theta_0v'k^2\eta=-\Gamma p-K\eta,$$

$$\Gamma=r-s,\qquad K=v_0\theta_0v'k^2-sr .$$

The ripple is an oscillator with damping $\Gamma$ and stiffness $K$. Since $v'\neq0$, the pairs $(\eta,\varphi)$ and $(\eta,p)$ determine each other, and one decays exactly when the other does.

Define $u=p+\Gamma\eta$. Then $\dot u=-K\eta$ and $\dot\eta=u-\Gamma\eta$. Define also

$$W=\tfrac12\left(p^2+u^2\right)+K\eta^2.$$

Its rate of change is

$$\dot W=p(-\Gamma p-K\eta)-Ku\eta+2\eta Kp=-\Gamma\left(p^2+K\eta^2\right).$$

Three cases cover all values of $\Gamma$ and $K$.

1. **$K>0$ and $\Gamma>0$.** Both $W$ and $p^2+K\eta^2$ are positive definite quadratic forms. There is thus a constant $b>0$ with $p^2+K\eta^2\ge bW$, and $\dot W\le-\Gamma bW$. Hence $W$ decays at least exponentially, and $\eta$ and $p$ tend to zero.
2. **$K>0$ and $\Gamma\le0$.** Now $W$ is positive definite and $\dot W\ge0$. No nonzero disturbance decays to zero.
3. **$K\le0$.** Start with $\eta>0$ and $u>0$. While $\eta\ge0$, $\dot u=-K\eta\ge0$, so $u$ stays at or above its initial value. If $\eta$ reached zero, it would have to arrive there with $\dot\eta\le0$, whereas $\dot\eta=u>0$ at that point. Thus $\eta$ stays positive, $u$ never falls below its initial value, and the disturbance does not decay to zero.

Stability therefore holds exactly when $\Gamma>0$ and $K>0$, which is the boxed result.

## Consequences and a worked case

For $s>0$ the two conditions bound the relaxation rate from both sides:

$$s<r<\frac{v_0\theta_0v'k^2}{s}.$$

This window is open if and only if $v_0\theta_0v'k^2>s^2$. Below it, coverage deviations persist so long that the ripple overshoots with growing amplitude. Above it, exchange removes the coverage contrast before the contrast can level the ripple. For $s<0$ and $r>0$ both conditions hold.

As a model of gold plating from a sulfite bath with adsorbed lead as accelerator, take the assumed values $v_0=$ 2 nm/s, $\theta_0=$ 0.1, $v'=$ 15 nm/s and $s=$ 0.005 s⁻¹ at a ripple wavelength of 1000 nm. The levelling term $v_0\theta_0v'k^2$ is then 1.18 × 10⁻⁴ s⁻², and the window extends from $r=$ 0.005 s⁻¹ to 0.0237 s⁻¹. The table uses three assumed relaxation rates, one below, one inside and one above the window. Its fourth column gives the larger real part of $\lambda_\pm$.

| $r$ (s⁻¹) | $r-s$ (s⁻¹) | $v_0\theta_0v'k^2-sr$ (s⁻²) | growth rate (s⁻¹) | ripple |
|---|---|---|---|---|
| 0.002 | −0.00300 | 1.08 × 10⁻⁴ | 0.00150 | growing oscillation |
| 0.01 | 0.00500 | 6.84 × 10⁻⁵ | −0.00250 | damped oscillation |
| 0.05 | 0.0450 | −1.32 × 10⁻⁴ | 0.00275 | growth without oscillation |

In the stable row the ripple oscillates with a period of 797 s. If it starts with uniform coverage, $\varphi(0)=0$, its amplitude is

$$\eta(t)=\eta(0)\,e^{-(r-s)t/2}\left[\cos\omega t+\frac{r+s}{2\omega}\sin\omega t\right],\qquad \omega^2=v_0\theta_0v'k^2-\left(\frac{r+s}{2}\right)^2 .$$

These numbers belong to the model with its assumed parameters.

## What each route assumes

Both routes share these premises:

- The ripple has small slope and small coverage deviation, and terms of second order are dropped.
- The catalyst moves with the front along its normal, without lateral diffusion, and exchange depends on the local coverage alone.
- The planar state is steady, so $v_0$, $\theta_0$, $v'$, $s$ and $r$ are constant in time.

**The first route** adds a catalyst balance at fixed $x$ and the solution of a linear system by its eigenvalues. It places no condition on the sign of $v'$. For $v'=0$ the eigenvalues are $s$ and $-r$, and the criterion reduces to $s<0<r$.

**The second route** adds a catalyst balance on moving surface elements and needs $v'\neq0$, so that the height and its rate of change fix the coverage. It uses no eigenvalues: stability follows from the decay of $W$, and instability from disturbances that cannot return to zero.